# Stabilizing the Imaginary-Axis GW Integral near an Orbital Energy: test program

```python
"""
Result under test: the imaginary-axis part of the GW correlation self-energy,
  I(E) = -(1/pi) sum_m int_0^inf L(w) W_m(iw) dw,  L(w) = d/(d^2+w^2), d = E-e_m,
is stabilized for small d by
  I(E) = -(1/pi) sum_m int_0^inf L(w) [W_m(iw)-W_m(0)] dw - sum_m sgn(d) W_m(0)/2.
E: evaluation energy; e_m: orbital energies; W_m: (nm|W-v|mn), the screened
minus bare interaction for the chosen orbital n; w: imaginary frequency.
The reference is the spectral (sum over RPA excitations) self-energy.
Internal energies are in hartree, printed energies in eV.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq
from pyscf import gto, scf, dft, ao2mo

EV = physical_constants["Hartree energy in eV"][0]
SCALE = 20.0 / EV          # midpoint of the mapped frequency grid
NFREQ = 16


def make_grid(n, scale):
    x, wx = np.polynomial.legendre.leggauss(n)
    return scale * (1 + x) / (1 - x), wx * 2 * scale / (1 - x) ** 2


def lorentz_error(width, freq, weight):
    """Quadrature minus exact area of width/(width^2+w^2)."""
    a = np.atleast_1d(width)
    area = (weight[:, None] * a / (a**2 + freq[:, None] ** 2)).sum(axis=0)
    return area - 0.5 * np.pi * np.sign(a)


# ---- Signs of the pole form, from the real-axis convolution of G and W ----
n_theta = 20000
theta = -np.pi / 2 + (np.arange(n_theta) + 0.5) * np.pi / n_theta
real_w = np.tan(theta)
jac = (1 + real_w**2) * np.pi / n_theta
eta = 0.05
pole = 1.0 - 1j * eta
for offset in (-0.2, 0.3):
    for occ_sign in (1, -1):
        green = 1 / (real_w + offset - 1j * occ_sign * eta)
        screened = 2 * pole / (real_w**2 - pole**2)
        convolution = 1j / (2 * np.pi) * np.sum(jac * green * screened)
        formula = 1 / (offset - 1j * occ_sign * eta + occ_sign * pole)
        assert abs(convolution - formula) < 1e-6

# ---- Grid error of a bare Lorentzian against its asymptotic law ----
for n in (16, 32):
    f, g = make_grid(n, 1.0)
    for r in (0.03, 0.06, 0.1):
        z = (1j * r - 1) / (1j * r + 1)
        root = np.sqrt(z * z - 1)
        zeta = max(z + root, z - root, key=abs)
        decay = np.arcsinh(np.sqrt(2 * r / (1 + r * r)))
        envelope = 2 * np.pi * np.exp(-(2 * n + 1) * decay)
        predicted = (2 * np.pi * zeta ** (-(2 * n + 1))).imag
        assert abs(lorentz_error(r, f, g)[0] - predicted) < 0.1 * envelope

# Width below which the grid may miss a fraction 1e-3 of the area
REL = 1e-3
s = np.sinh(np.log(4 / REL) / (2 * NFREQ + 1)) ** 2
width_limit = SCALE * (1 - np.sqrt(1 - s * s)) / s
freq, weight = make_grid(NFREQ, SCALE)
wide = np.geomspace(width_limit, SCALE, 300)
assert np.max(abs(lorentz_error(wide, freq, weight))) < 1.05 * REL * np.pi / 2
r_small = (0.01 / EV) / SCALE
decay = np.arcsinh(np.sqrt(2 * r_small / (1 + r_small**2)))
n_brute = int(np.ceil((np.log(4 / REL) / decay - 1) / 2))
fb, gb = make_grid(n_brute, SCALE)
assert abs(lorentz_error(0.01 / EV, fb, gb)[0]) < 1.05 * REL * np.pi / 2

# ---- One-pole model: subtraction helps for d < O and harms for d > O ----
f1, g1 = make_grid(NFREQ, 1.0)
model_ratios = []
for d in (0.02, 50.0):
    w_imag = -2 / (1 + f1**2)              # pole O = 1, amplitude 1
    lor = d / (d * d + f1**2)
    exact_integral = -np.pi / (1 + d)
    raw_err = np.sum(g1 * lor * w_imag) - exact_integral
    sub_err = (np.sum(g1 * lor * (w_imag + 2)) - np.pi) - exact_integral
    model_ratios.append(sub_err / raw_err)
    assert abs(model_ratios[-1] / d**2 - 1) < 1e-4


# ---- Real molecule ----
def run_scf(basis, xc=None):
    b = 1.48 / np.sqrt(3)
    mol = gto.M(atom=[["Si", (0, 0, 0)], ["H", (b, b, b)], ["H", (-b, -b, b)],
                      ["H", (-b, b, -b)], ["H", (b, -b, -b)]],
                unit="Angstrom", basis=basis, verbose=0)
    mf = scf.RHF(mol) if xc is None else dft.RKS(mol)
    if xc is not None:
        mf.xc = xc
    mf.chkfile = None
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    return mf


class ScreenedState:
    """RPA screening seen by the highest occupied orbital n."""

    def __init__(self, mf):
        self.e = np.array(mf.mo_energy)
        c = np.array(mf.mo_coeff)
        self.nocc = mf.mol.nelectron // 2
        self.n = self.nocc - 1
        co, cv = c[:, :self.nocc], c[:, self.nocc:]
        cn = c[:, self.n:self.n + 1]
        eri = mf.mol.intor("int2e", aosym="s8")
        self.gaps = (self.e[None, self.nocc:] - self.e[:self.nocc, None]).ravel()
        npair = self.gaps.size
        self.k = ao2mo.incore.general(eri, (co, cv, co, cv), compact=False)
        self.k = np.asarray(self.k).reshape(npair, npair)
        v = ao2mo.incore.general(eri, (co, cv, cn, c), compact=False)
        self.v = np.asarray(v).reshape(npair, self.e.size)
        # RPA excitations and their coupling strengths to each pair (n,m)
        root = np.sqrt(self.gaps)
        mat = 4 * root[:, None] * self.k * root[None, :]
        mat[np.diag_indices(npair)] += self.gaps**2
        om2, vec = np.linalg.eigh(mat)
        self.om = np.sqrt(om2)
        self.w2 = 2 * ((root[:, None] * self.v).T @ vec) ** 2 / self.om
        self.occ_sign = np.where(np.arange(self.e.size) < self.nocc, 1.0, -1.0)
        # Exact exchange minus the mean-field exchange-correlation potential
        dm = mf.make_rdm1()
        vj, vk = mf.get_jk(mf.mol, dm)
        diff = -0.5 * vk - (np.asarray(mf.get_veff(mf.mol, dm)) - vj)
        self.shift = float((cn.T @ diff @ cn)[0, 0])

    def spectral(self, energy):
        d = energy - self.e
        den = d[:, None] + self.occ_sign[:, None] * self.om
        return (self.w2 / den).sum(axis=1)

    def dyson(self, w_squared):
        """W_m at imaginary frequency w; negative argument: real frequency."""
        p0 = -4 * self.gaps / (self.gaps**2 + w_squared)
        x = np.linalg.solve(np.eye(p0.size) - self.k * p0[None, :], self.v)
        return np.einsum("pm,pm->m", self.v * p0[:, None], x)

    def qp_energy(self):
        eh = self.e[self.n]
        return brentq(lambda x: x - eh - self.shift - self.spectral(x).sum(),
                      eh - 0.999 * self.om[0], eh + 0.3, xtol=1e-12)


class AxisIntegral:
    def __init__(self, state, n):
        self.st = state
        self.f, self.g = make_grid(n, SCALE)
        self.w_imag = np.array([state.dyson(x * x) for x in self.f])
        self.w_zero = state.dyson(0.0)
        self.gap = state.gaps.min()

    def sigma(self, energy, mode):
        """State-resolved self-energy; mode is raw, near or all."""
        st = self.st
        d = energy - st.e
        lor = d / (d**2 + self.f[:, None] ** 2)
        out = -(self.g[:, None] * lor * self.w_imag).sum(axis=0) / np.pi
        chosen = {"raw": np.zeros(d.size), "all": np.ones(d.size),
                  "near": (abs(d) < self.gap).astype(float)}[mode]
        missing = 0.5 * np.pi * np.sign(d) - (self.g[:, None] * lor).sum(axis=0)
        out -= chosen * self.w_zero * missing / np.pi
        step = np.heaviside(-st.occ_sign * d, 0.5)
        for m in np.flatnonzero(step):
            out[m] -= st.occ_sign[m] * step[m] * st.dyson(-d[m] ** 2)[m]
        return out


mf_main = run_scf("def2-svp")
st = ScreenedState(mf_main)
axis = AxisIntegral(st, NFREQ)
eh = st.e[st.n]
gap = st.gaps.min()
assert abs(st.shift) < 1e-7
assert st.om[0] >= gap - 1e-10
assert np.ptp(st.e[st.n - 2:st.n + 1]) < 1e-5      # threefold level

# Dyson solution against the spectral form of W
for w in (0.0, 0.3, 2.0):
    spectral_w = -(2 * st.om * st.w2 / (st.om**2 + w * w)).sum(axis=1)
    assert np.max(abs(st.dyson(w * w) - spectral_w)) < 1e-9

# Complete quadrature-error identity for every orbital m, raw and subtracted
energy = eh + 0.1 / EV
d_all = energy - st.e
err_d = lorentz_error(d_all, axis.f, axis.g)
err_om = lorentz_error(st.om, axis.f, axis.g)
den = st.om**2 - d_all[:, None] ** 2
w_real = -(2 * st.om * st.w2 / den).sum(axis=1)
rest = (2 * st.w2 * d_all[:, None] / den) @ err_om
reference = st.spectral(energy)
err_raw_m = axis.sigma(energy, "raw") - reference
err_all_m = axis.sigma(energy, "all") - reference
assert np.max(abs(err_raw_m + (w_real * err_d + rest) / np.pi)) < 1e-9
assert np.max(abs(err_all_m + ((w_real - axis.w_zero) * err_d + rest) / np.pi)) < 1e-9

# Guaranteed reduction factor for a state within the lowest excitation energy
d_test = 3.0 / EV
w_test = st.dyson(-d_test**2)[st.n]
reduction = abs((w_test - axis.w_zero[st.n]) / w_test)
assert reduction <= (d_test / st.om[0]) ** 2

# Errors as the evaluation energy approaches the level from both sides
rows = []
for t in (1.0, 0.3, 0.1, 0.03, 0.01, -0.01, -0.1):
    energy = eh + t / EV
    ref = st.spectral(energy).sum()
    raw = axis.sigma(energy, "raw").sum() - ref
    near = axis.sigma(energy, "near").sum() - ref
    assert abs(near) * EV < 2e-3
    if abs(t) <= 0.01:
        assert abs(raw) > 100 * abs(near)
    rows.append((t, ref * EV, raw * EV, near * EV))
at_level = axis.sigma(eh, "near").sum() - st.spectral(eh).sum()
assert abs(at_level) * EV < 2e-3

# Grid convergence at an offset of 0.01 eV
energy = eh + 0.01 / EV
conv = []
for n in (8, 16, 32, 64):
    ax = AxisIntegral(st, n)
    ref = st.spectral(energy).sum()
    conv.append((n, (ax.sigma(energy, "raw").sum() - ref) * EV,
                 (ax.sigma(energy, "near").sum() - ref) * EV))
assert abs(conv[-1][2]) < 1e-5

# Quasiparticle energy and renormalization factor
qp_ref = st.qp_energy()
qp_near = brentq(lambda x: x - eh - axis.sigma(x, "near").sum(),
                 eh - 0.1, eh + 0.1, xtol=1e-11)
assert abs(qp_near - qp_ref) * EV < 2e-3
raw_at_qp = axis.sigma(qp_ref, "raw").sum() - st.spectral(qp_ref).sum()
h = 0.05 / EV


def z_factor(sig):
    return 1 / (1 - (sig(eh + h) - sig(eh - h)) / (2 * h))


z_ref = z_factor(lambda x: st.spectral(x).sum())
z_near = z_factor(lambda x: axis.sigma(x, "near").sum())
z_raw = z_factor(lambda x: axis.sigma(x, "raw").sum())
assert abs(z_near - z_ref) < 1e-3

# Two effects outside the main calculation
qp_tz = ScreenedState(run_scf("def2-tzvp")).qp_energy()
st_pbe = ScreenedState(run_scf("def2-svp", "PBE"))
qp_pbe = st_pbe.qp_energy()

print("SiH4, G0W0 on Hartree-Fock, def2-SVP; Si-H = 1.48 angstrom")
print(f"Frequencies: {NFREQ}; grid scale: {SCALE*EV:.1f} eV")
print(f"Smallest grid frequency: {axis.f.min()*EV:.4f} eV")
print(f"Highest occupied HF level: {eh*EV:.4f} eV")
print(f"HF gap: {gap*EV:.3f} eV; lowest RPA excitation: {st.om[0]*EV:.3f} eV")
print(f"Static W-v, diagonal pair n=m: {axis.w_zero[st.n]*EV:.4f} eV")
print(f"Static W-v, sum over threefold level: {axis.w_zero[st.n-2:st.n+1].sum()*EV:.4f} eV")
print(f"Width limit for area error 1e-3: {width_limit*EV:.3f} eV")
print(f"Brute-force N for width 0.01 eV, same error: {n_brute}")
print(f"One-pole error ratio, d/O=0.02: {model_ratios[0]:.3e}")
print(f"One-pole error ratio, d/O=50: {model_ratios[1]:.3e}")
print(f"Error factor at d=3 eV, pair n=m: {reduction:.4f}")
print(f"Its guaranteed bound: {(d_test/st.om[0])**2:.4f}")
print("Offset (eV) | Sigma_c ref (eV) | raw error (eV) | stabilized error (eV)")
for row in rows:
    print(f"{row[0]:7.2f} {row[1]:10.5f} {row[2]:11.6f} {row[3]:12.3e}")
print(f"Stabilized error exactly at the level: {at_level*EV:.3e} eV")
print("N | raw error (eV) | stabilized error (eV), offset 0.01 eV")
for row in conv:
    print(f"{row[0]:3d} {row[1]:11.6f} {row[2]:12.3e}")
print(f"Si 1s level: {st.e[0]*EV:.1f} eV")
print(f"Si 1s term, error without subtraction: {err_raw_m[0]*EV:.3e} eV")
print(f"Si 1s term, error with subtraction: {err_all_m[0]*EV:.3e} eV")
print(f"Quasiparticle energy, spectral reference: {qp_ref*EV:.5f} eV")
print(f"Quasiparticle energy, stabilized: {qp_near*EV:.5f} eV")
print(f"Offset of quasiparticle energy from HF level: {(qp_ref-eh)*EV:.4f} eV")
print(f"Raw self-energy error at that energy: {raw_at_qp*EV:.6f} eV")
print(f"Z from +-0.05 eV: reference {z_ref:.5f}, stabilized {z_near:.5f}, raw {z_raw:.5f}")
print(f"Quasiparticle energy, def2-TZVP: {qp_tz*EV:.4f} eV")
print(f"Basis change TZVP-SVP: {(qp_tz-qp_ref)*EV:.4f} eV")
print(f"PBE level, def2-SVP: {st_pbe.e[st_pbe.n]*EV:.4f} eV")
print(f"Quasiparticle energy from PBE, def2-SVP: {qp_pbe*EV:.4f} eV")
print(f"Starting-point change PBE-HF: {(qp_pbe-qp_ref)*EV:.4f} eV")
print("OK")
```

Printed output:

```
SiH4, G0W0 on Hartree-Fock, def2-SVP; Si-H = 1.48 angstrom
Frequencies: 16; grid scale: 20.0 eV
Smallest grid frequency: 0.1066 eV
Highest occupied HF level: -13.2581 eV
HF gap: 18.092 eV; lowest RPA excitation: 18.475 eV
Static W-v, diagonal pair n=m: -1.3287 eV
Static W-v, sum over threefold level: -2.1547 eV
Width limit for area error 1e-3: 0.646 eV
Brute-force N for width 0.01 eV, same error: 131
One-pole error ratio, d/O=0.02: 4.000e-04
One-pole error ratio, d/O=50: 2.500e+03
Error factor at d=3 eV, pair n=m: 0.0094
Its guaranteed bound: 0.0264
Offset (eV) | Sigma_c ref (eV) | raw error (eV) | stabilized error (eV)
   1.00    0.20087    0.000134   -6.621e-07
   0.30    0.24022    0.007690   -4.826e-08
   0.10    0.25166    0.007547   -7.281e-07
   0.03    0.25569   -0.554339   -1.361e-06
   0.01    0.25684   -0.892257   -9.097e-07
  -0.01    0.25799    0.892256   -7.129e-07
  -0.10    0.26320   -0.007549   -8.945e-07
Stabilized error exactly at the level: -8.113e-07 eV
N | raw error (eV) | stabilized error (eV), offset 0.01 eV
  8   -1.027983    2.674e-05
 16   -0.892257   -9.097e-07
 32   -0.428937   -2.630e-08
 64    0.053071    5.846e-09
Si 1s level: -1870.9 eV
Si 1s term, error without subtraction: -7.819e-07 eV
Si 1s term, error with subtraction: -1.129e-05 eV
Quasiparticle energy, spectral reference: -13.01466 eV
Quasiparticle energy, stabilized: -13.01466 eV
Offset of quasiparticle energy from HF level: 0.2434 eV
Raw self-energy error at that energy: 0.022473 eV
Z from +-0.05 eV: reference 0.94547, stabilized 0.94546, raw 0.14385
Quasiparticle energy, def2-TZVP: -13.0785 eV
Basis change TZVP-SVP: -0.0639 eV
PBE level, def2-SVP: -8.4825 eV
Quasiparticle energy from PBE, def2-SVP: -12.0872 eV
Starting-point change PBE-HF: 0.9275 eV
OK
```
